**Effective surface recombination velocity from J0s, tested on a germanium wafer model**

The program tests $S_{\rm eff}=J_{0s}(n_0+p_0+\Delta)/(qn_i^2)$, where $J_{0s}$ is the surface recombination parameter, $n_0+p_0=\sqrt{N^2+4n_i^2}$ the equilibrium carrier sum, $N$ the doping, $\Delta$ the excess density, $n_i$ the intrinsic density and $q$ the elementary charge. It integrates Poisson's equation up to a charged surface and evaluates the Shockley-Read-Hall current there. It asserts that the law agrees with this current within 1% up to $\Delta=10^{15}$ cm$^{-3}$ and within 10% at $10^{16}$ cm$^{-3}$. It also asserts that the law fails at $10^{17}$ cm$^{-3}$, and that an uncharged surface has no constant $J_{0s}$. Further assertions cover the first integral of Poisson's equation, the limiting capture process, the small-signal velocity, the lifetime-slope method, ambipolar diffusion, nonuniform injection and a free decay. The output gives $J_{0s}=0.631$ µA/cm² at low injection. With this value the law gives, for $N=\Delta=10^{15}$ cm$^{-3}$, $S_{\rm eff}=19.7$ cm/s and a surface lifetime of 508 µs in a 200 µm wafer. The material parameters are rough typical values, and the output also sizes several effects that the model neglects.

## Verification by program

```python
# Result under test: a surface with recombination current
#   J = J0s*(n*p/ni^2 - 1)
# on a uniformly injected wafer has the effective velocity
#   S = J/(q*d) = J0s*(n0 + p0 + d)/(q*ni^2),  n0 + p0 = sqrt(N^2 + 4 ni^2) ~ N.
# N: acceptor density, d: excess density, n0, p0: equilibrium densities,
# n, p: densities in the neutral wafer next to the surface layer.
# J0s is computed from a microscopic model: Poisson's equation for a surface
# with fixed negative charge, and Shockley-Read-Hall capture at the surface.
# Lengths in cm, densities in cm^-3, velocities in cm/s, currents in A/cm^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ai_zeros

q = const.e
T = 300.0
kT = const.k * T                      # J
VT = kT / q                           # V

# rough typical values for germanium and a passivated surface
ni = 2e13
eps_r = 16.0
eps = eps_r * const.epsilon_0 / 100   # F/cm
Dn, Dp = 100.0, 50.0                  # cm^2/s
N = 1e15
W = 0.02
sigma = 3e11                          # fixed negative charges per cm^2
S_cap = 2000.0                        # capture velocity, electrons and holes
gap = 0.66                            # eV
gap_T0 = 0.74                         # eV, gap at zero temperature
Nv = 5e18
mass_h = 0.3                          # heavy-hole mass, electron masses
tau_bulk = 1e-3                       # s
B_rad, C_aug = 5e-14, 1e-31           # cm^3/s, cm^6/s


def equilibrium(dop):
    p0 = dop / 2 + np.sqrt(dop**2 / 4 + ni**2)
    return ni**2 / p0, p0


def surface_layer(dop, d, charge):
    """Integrate Poisson's equation from the neutral bulk to the surface.
    Returns n, p, surface potential in kT/q, and integral of (p(x)/p - 1)."""
    n0, p0 = equilibrium(dop)
    n, p = n0 + d, p0 + d
    if charge == 0:
        return n, p, 0.0, 0.0
    kappa = np.sqrt(q * (n + p) / (eps * VT))
    target = q * charge / (eps * VT * kappa)

    def rhs(s, y):
        u = y[0]
        bend = -(p * np.expm1(-u) - n * np.expm1(u)) / (n + p)
        return [y[1], bend, np.expm1(-u)]

    def reached(s, y):
        return -y[1] - target
    reached.terminal = True
    start = -1e-5
    sol = solve_ivp(rhs, (0, 60), [start, start, 0.0], method="DOP853",
                    events=reached, rtol=1e-9, atol=1e-12)
    assert sol.status == 1
    end = sol.y_events[0][0]
    return n, p, end[0], end[2] / kappa


def current(dop, d, charge=sigma, Sn=S_cap, Sp=S_cap):
    """Surface Shockley-Read-Hall current for a midgap level."""
    n, p, u, _ = surface_layer(dop, d, charge)
    ns, ps = n * np.exp(u), p * np.exp(-u)
    return q * (ns * ps - ni**2) / ((ns + ni) / Sp + (ps + ni) / Sn)


def apparent_J0s(dop, d, charge=sigma):
    n0, p0 = equilibrium(dop)
    return current(dop, d, charge) / ((n0 + d) * (p0 + d) / ni**2 - 1)


# equilibrium sum, from a numerical solution of neutrality
for dop in (1e14, N):
    hole = brentq(lambda x: x - ni**2 / x - dop, dop, 10 * dop, rtol=1e-14)
    assert abs((hole + ni**2 / hole) / np.sqrt(dop**2 + 4 * ni**2) - 1) < 1e-9
M = np.sqrt(N**2 + 4 * ni**2)
M_light = np.sqrt(1e14**2 + 4 * ni**2)

# first integral of Poisson's equation against the integrated profile
p_charge = (q * sigma)**2 / (2 * eps * kT)
for d in (1e12, 1e15, 1e17):
    n, p, u, _ = surface_layer(N, d, sigma)
    total = n * np.exp(u) + p * np.exp(-u)
    assert abs(total / (n + p - N * u + p_charge) - 1) < 1e-5

# J0s at low injection, and its strong-accumulation estimate
J0s = apparent_J0s(N, 1e12)
J0s_estimate = q * S_cap * ni**2 / p_charge
assert abs(J0s / J0s_estimate - 1) < 0.05

# velocity law against the microscopic current; it must fail at 1e17
coef = J0s / (q * ni**2)
densities = (1e13, 1e14, 1e15, 1e16, 1e17)
table = []
for d in densities:
    table.append((d, current(N, d) / (q * d), coef * (M + d)))
for (d, micro, law), tol in zip(table, (0.01, 0.01, 0.01, 0.10)):
    assert abs(micro / law - 1) < tol
assert table[-1][1] / table[-1][2] < 0.7

# light doping: the sum n0+p0 is needed, N alone is not enough
S_light = current(1e14, 1e12) / (q * 1e12)
light_sum = J0s_estimate * (M_light + 1e12) / (q * ni**2)
light_N = J0s_estimate * (1e14 + 1e12) / (q * ni**2)
assert abs(S_light / light_sum - 1) < 0.01
assert abs(S_light / light_N - 1) > 0.05

# electron capture limits the rate, hole capture does not
d = 1e15
J = current(N, d)
ratio_Sn = current(N, d, Sn=10 * S_cap) / J
ratio_Sp = current(N, d, Sp=10 * S_cap) / J
assert ratio_Sn > 9.5 and abs(ratio_Sp - 1) < 0.01

# flat bands: no constant J0s
flat_ratio = apparent_J0s(N, 1e15, 0) / apparent_J0s(N, 1e13, 0)
flat_S = [current(N, x, 0) / (q * x) for x in (1e13, 1e15)]
assert flat_ratio < 0.5

# small-signal velocity from a finite difference of the current
S_small = (current(N, 1.05 * d) - current(N, 0.95 * d)) / (0.1 * d * q)
S_small_law = coef * (M + 2 * d)
assert abs(S_small / S_small_law - 1) < 0.02

# J0s from the slope of inverse lifetime, with a constant bulk lifetime
inv_tau = [1 / tau_bulk + 2 * current(N, x) / (q * x * W)
           for x in (0.5e15, 1.5e15)]
J0s_slope = (inv_tau[1] - inv_tau[0]) / 1e15 * q * ni**2 * W / 2
assert abs(J0s_slope / J0s - 1) < 0.04

# ambipolar coefficient from equal electron and hole fluxes
n0, p0 = equilibrium(N)


def D_amb(x):
    n, p = n0 + x, p0 + x
    return (n + p) / (n / Dp + p / Dn)


for x in (1e13, 1e15, 1e17):
    n, p = n0 + x, p0 + x
    # unknowns: common flux and field/VT, for unit density gradient
    flux = np.linalg.solve([[1, Dn * n], [1, -Dp * p]], [-Dn, -Dp])[0]
    assert abs(-flux / D_amb(x) - 1) < 1e-9


def uniform_generation(strength, d_surface):
    """Steady profile; returns mean excess and apparent S over the law."""
    b = strength * coef
    out = b * d_surface * (M + d_surface)
    gen = 2 * out / W
    sol = solve_ivp(lambda x, y: [-gen * x / D_amb(y[0] * N) / N, -y[0]],
                    (W / 2, 0), [d_surface / N, 0.0], rtol=1e-10, atol=1e-13)
    mean = sol.y[1, -1] * N / (W / 2)
    return mean, out / mean / (b * (M + mean))


mean, ratio = uniform_generation(10, d)
first_order = (10 * coef * (M + mean) * W / (6 * D_amb(mean))
               * (M + 2 * mean) / (M + mean))
assert abs((1 - ratio) / first_order - 1) < 0.05
loss_example = 1 - uniform_generation(1, d)[1]
ratio_strong = uniform_generation(1000, d)[1]
assert ratio_strong < 0.7

# free decay with diffusion against the uniform-density solution
cells = 20
h = W / 2 / cells


def decay(t, y):
    flux = np.zeros(cells + 1)
    middle = 0.5 * (y[1:] + y[:-1]) * N
    flux[1:-1] = -D_amb(middle) * np.diff(y) / h
    flux[-1] = coef * y[-1] * (M + y[-1] * N)
    return -np.diff(flux) / h


t_end = 1e-3
run = solve_ivp(decay, (0, t_end), np.full(cells, d / N), method="BDF",
                rtol=1e-7, atol=1e-10)
d_diffusing = run.y[:, -1].mean() * N
r = d / (M + d) * np.exp(-2 * coef * M * t_end / W)
d_uniform = M * r / (1 - r)
assert run.success and abs(d_diffusing / d_uniform - 1) < 0.005

# worked numbers and sizes of neglected effects
S_eff = coef * (M + d)
n, p, u, pile = surface_layer(N, d, sigma)
ps = p * np.exp(-u)
field = q * sigma / eps
fermi_drop = S_eff * d / (Dn * n) * pile
level = -ai_zeros(1)[0][0] * (const.hbar**2 * (q * field * 100)**2
                              / (2 * mass_h * const.m_e))**(1 / 3) / q
ni2_rise = (301 / 300)**3 * np.exp(gap_T0 / VT * (1 - 300 / 301)) - 1
other_rate = B_rad * (M + d) + C_aug * p**2

print(f"Ge inputs: T = {T:.0f} K, ni = {ni:.1e} cm^-3, eps_r = {eps_r:.0f}")
print(f"Dn, Dp = {Dn:.0f}, {Dp:.0f} cm^2/s; W = {W*1e4:.0f} um")
print(f"N = {N:.1e} cm^-3; fixed charge = {sigma:.1e} cm^-2")
print(f"capture velocities Sn = Sp = {S_cap:.0f} cm/s")
print(f"kT/q = {VT*1e3:.2f} mV")
print(f"n0+p0 at N=1e15: {M:.5e} cm^-3, excess over N {100*(M/N-1):.3f} %")
print(f"n0+p0 at N=1e14: {M_light:.4e} cm^-3, "
      f"excess over N {100*(M_light/1e14-1):.2f} %")
print(f"Q^2/(2 eps kT) = {p_charge:.3e} cm^-3")
print(f"J0s, low injection = {J0s*1e6:.4f} uA/cm^2")
print(f"J0s, accumulation estimate = {J0s_estimate*1e6:.4f} uA/cm^2")
print(f"J0s/(q ni^2) = {coef:.4e} cm^4/s")
print("excess (cm^-3), S microscopic (cm/s), S law (cm/s), ratio:")
for x, micro, law in table:
    print(f"  {x:.0e}  {micro:.3f}  {law:.3f}  {micro/law:.4f}")
print(f"N=1e14, excess 1e12: S microscopic = {S_light:.4f} cm/s")
print(f"  estimate with n0+p0: {light_sum:.4f}, with N: {light_N:.4f} cm/s")
print("At excess 1e15 cm^-3, N = 1e15 cm^-3:")
print(f"np/ni^2 - 1 = {n*p/ni**2-1:.1f}")
print(f"J from law = {J0s*(n*p/ni**2-1)*1e3:.4f} mA/cm^2")
print(f"S_eff = {S_eff:.3f} cm/s = {S_eff/100:.5f} m/s")
print(f"surface lifetime W/(2 S_eff) = {W/(2*S_eff)*1e6:.1f} us")
print(f"current ratio, Sn x10: {ratio_Sn:.3f}; Sp x10: {ratio_Sp:.4f}")
print(f"small-signal S: {S_small:.3f}, law {S_small_law:.3f} cm/s")
print(f"J0s from lifetime slope = {J0s_slope*1e6:.4f} uA/cm^2")
print(f"flat bands: S at 1e13, 1e15 = {flat_S[0]:.0f}, {flat_S[1]:.0f} cm/s")
print(f"flat bands: apparent J0s ratio 1e15/1e13 = {flat_ratio:.3f}")
print(f"ambipolar D = {D_amb(d):.2f} cm^2/s")
print(f"nonuniformity lowers apparent S by {100*loss_example:.3f} %")
print(f"J0s x10: lowered by {100*(1-ratio):.3f} %, "
      f"first order {100*first_order:.3f} %")
print(f"J0s x1000: apparent S / law = {ratio_strong:.3f}")
print(f"excess after {t_end*1e3:.0f} ms: diffusing {d_diffusing:.4e}, "
      f"uniform {d_uniform:.4e} cm^-3")
print("Neglected effects:")
print(f"surface rate {2*S_eff/W:.0f} /s; bulk trap rate {1/tau_bulk:.0f} /s")
print(f"total lifetime with bulk traps = {1e6/(2*S_eff/W+1/tau_bulk):.1f} us")
print(f"radiative + Auger rate = {other_rate:.1f} /s")
print(f"surface holes = {ps:.3e} cm^-3; Nv = {Nv:.0e} cm^-3")
print(f"degeneracy ps/(sqrt(8) Nv) = {100*ps/(np.sqrt(8)*Nv):.2f} %")
print(f"surface field = {field/1e6:.4f} MV/cm")
print(f"band bending = {-u*VT:.4f} eV; gap = {gap:.2f} eV")
print(f"hole level in surface field = {level*1e3:.1f} meV "
      f"(mass {mass_h:.1f})")
print(f"electron quasi-Fermi drop = {fermi_drop:.2e} kT")
print(f"ni^2 rise for 1 K = {100*ni2_rise:.1f} % (gap fixed at 0 K value {gap_T0} eV)")
print("tests ok")
```

Printed output:

```
Ge inputs: T = 300 K, ni = 2.0e+13 cm^-3, eps_r = 16
Dn, Dp = 100, 50 cm^2/s; W = 200 um
N = 1.0e+15 cm^-3; fixed charge = 3.0e+11 cm^-2
capture velocities Sn = Sp = 2000 cm/s
kT/q = 25.85 mV
n0+p0 at N=1e15: 1.00080e+15 cm^-3, excess over N 0.080 %
n0+p0 at N=1e14: 1.0770e+14 cm^-3, excess over N 7.70 %
Q^2/(2 eps kT) = 1.969e+17 cm^-3
J0s, low injection = 0.6307 uA/cm^2
J0s, accumulation estimate = 0.6511 uA/cm^2
J0s/(q ni^2) = 9.8417e-15 cm^4/s
excess (cm^-3), S microscopic (cm/s), S law (cm/s), ratio:
  1e+13  9.948  9.948  1.0000
  1e+14  10.828  10.834  0.9995
  1e+15  19.565  19.691  0.9936
  1e+16  99.600  108.267  0.9200
  1e+17  506.009  994.021  0.5091
N=1e14, excess 1e12: S microscopic = 1.0993 cm/s
  estimate with n0+p0: 1.1044, with N: 1.0261 cm/s
At excess 1e15 cm^-3, N = 1e15 cm^-3:
np/ni^2 - 1 = 5002.0
J from law = 3.1549 mA/cm^2
S_eff = 19.691 cm/s = 0.19691 m/s
surface lifetime W/(2 S_eff) = 507.8 us
current ratio, Sn x10: 9.987; Sp x10: 1.0001
small-signal S: 29.199, law 29.533 cm/s
J0s from lifetime slope = 0.6174 uA/cm^2
flat bands: S at 1e13, 1e15 = 1906, 1316 cm/s
flat bands: apparent J0s ratio 1e15/1e13 = 0.349
ambipolar D = 75.00 cm^2/s
nonuniformity lowers apparent S by 0.131 %
J0s x10: lowered by 1.300 %, first order 1.321 %
J0s x1000: apparent S / law = 0.363
excess after 1 ms: diffusing 2.2988e+14, uniform 2.2967e+14 cm^-3
Neglected effects:
surface rate 1969 /s; bulk trap rate 1000 /s
total lifetime with bulk traps = 336.8 us
radiative + Auger rate = 100.4 /s
surface holes = 2.045e+17 cm^-3; Nv = 5e+18 cm^-3
degeneracy ps/(sqrt(8) Nv) = 1.45 %
surface field = 0.0339 MV/cm
band bending = 0.1196 eV; gap = 0.66 eV
hole level in surface field = 26.5 meV (mass 0.3)
electron quasi-Fermi drop = 2.81e-05 kT
ni^2 rise for 1 K = 11.1 % (gap fixed at 0 K value 0.74 eV)
tests ok
```
